# Conductance of a Uniform Sheet with a Rippled Electrode Edge, part 2

A thin ohmic film of uniform sheet conductance \(S\) (conductivity times thickness) lies between two metal electrodes. The problem is to find how a ripple on one electrode edge changes the conductance. The rippled edge is \(y=H(x)=L+h(x)\), where \(L\) is the mean gap. A single ripple is \(h=a\cos kx\), with period \(2\pi/k\). The current per unit length of cross-section is \(\mathbf J=-S\nabla\phi\). With perfect contacts, the potential \(\phi\) obeys
\[
\phi_{xx}+\phi_{yy}=0,\qquad \phi(x,0)=0,\qquad \phi(x,H(x))=V. \tag{1}
\]
Angle brackets average over \(x\), along whole periods unless stated otherwise. Subscripts \(x\) and \(y\) mean partial derivatives.

Write \(\phi=\phi_0+\phi_1+\phi_2+\dots\), with \(\phi_0=Vy/L\) and \(\phi_n\) proportional to \(a^n\). Each term obeys Laplace's equation and vanishes at \(y=0\), and
\[
\phi_1(x,L)=-\frac{V}{L}h, \tag{4}
\]
\[
\phi_2(x,L)=-h\,\phi_{1,y}(x,L). \tag{5}
\]

Straight edges give conductance \(S/L\) per unit width. For \(ka\ll1\) and \(a\ll L\), the ripple raises the mean by the fraction
\[
F=\frac{a^2k\coth(kL)}{2L}. \tag{8}
\]
This equals moving a straight electrode inwards by \(\delta=FL\). It applies between insulating ends at crests or troughs a whole number of periods apart, or to a film many periods wide.

For harmonics of wavenumber \(k_n\) and variance \(s_n^2\),
\[
F=\frac1L\sum_n s_n^2k_n\coth(k_nL). \tag{14}
\]
The two-harmonic test of this sum used \(L=1\), wavenumbers 2 and 3, and amplitudes 0.006 and 0.004.

The slice model forbids sideways current. Its conductance per width, \(S\langle1/H\rangle\), is a lower bound, with
\[
\left\langle\frac1{L+h}\right\rangle=\frac1L\left[1+\frac{\langle h^2\rangle}{L^2}+\frac{\langle h^4\rangle}{L^4}+\dots\right]
=\frac1L\left[1+\frac{a^2}{2L^2}+\frac{3a^4}{8L^4}+\dots\right]. \tag{13}
\]

The numerical tests of (8) in part (e) used \(L=1\) and amplitudes 0.04 for \(k\le1\) and \(0.04/k\) for larger \(k\), each paired with its half to remove the \(a^4\) part.

Part (g) now considers a film cut at an arbitrary place.

**A film of width \(W\) has insulating ends at arbitrary positions. What is the first-order change in its conductance, and how large can it be for a single ripple?**

**Solution.** Let the average now run over the width \(W\). Integrate Laplace's equation for \(\phi_1\) over \(x\). No current crosses the ends, so the term in \(\phi_{1,xx}\) integrates to zero and \(\langle\phi_1\rangle\) is linear in \(y\). It vanishes at \(y=0\) and equals \(-V\langle h\rangle/L\) at \(y=L\). Its slope is \(-V\langle h\rangle/L^2\), which is the fraction
\[
-\frac{\langle h\rangle}{L} \tag{16}
\]
of the unperturbed field \(V/L\). This is the effect of the actual mean gap's differing from \(L\).

For \(h=a\cos(kx+\alpha)\) on \(0<x<W\),
\[
\langle h\rangle=\frac{a}{kW}\left[\sin(kW+\alpha)-\sin\alpha\right],\qquad |\langle h\rangle|\le\frac{2a}{kW}.
\]
The first-order change is thus at most \(2a/(kWL)\) in size and may have either sign. It falls as \(1/W\), whereas the second-order change tends to \(F\) in a film many periods wide. In a film much narrower than a period, the second-order change also depends on the cut and can differ greatly from \(F\). In a set of devices cut at random positions the first-order term spreads the conductances, while the second-order term shifts their mean.

### (h) A ripple on an insulating side edge

**Now let the current flow along \(x\) in a strip \(0<y<b+a\cos kx\) whose two long edges are insulating. How does the resistance per unit length change?**

**Solution.** Describe the current by a stream function \(\chi\), defined by
\[
J_x=\chi_y,\qquad J_y=-\chi_x .
\]
This makes \(\nabla\cdot\mathbf J=0\) automatically. The field \(\mathbf J/S\) is minus a gradient and has no curl, so \(\partial_xJ_y-\partial_yJ_x=0\), which reads \(\chi_{xx}+\chi_{yy}=0\). No current crosses the edges, so \(\chi\) is constant on each. Set \(\chi=0\) on \(y=0\). On the rippled edge \(\chi=I\), because the total current is \(\int J_x\,dy\), the difference of \(\chi\) between the edges.

This is the problem already solved, with \(V\) replaced by \(I\) and \(L\) by \(b\). Its solution gives
\[
\langle\chi_y(x,0)\rangle=\frac Ib\left[1+\frac{a^2k\coth(kb)}{2b}\right].
\]
The left side is the mean of \(J_x\) along the straight edge. Divided by \(S\), it is the mean voltage drop per unit length, and this divided by \(I\) is the resistance per unit length:
\[
R'=\frac1{Sb}\left[1+\frac{a^2k\coth(kb)}{2b}\right]. \tag{17}
\]

The same fraction now raises the resistance, so a ripple on an insulating edge lowers the conductance. Equation (8) must therefore be applied to an electrode edge and not to a side edge. A separate numerical solution of the strip with \(b=1\), using the amplitudes of part (e), gave coefficients 0.50167, 0.65652, 1.50745 and 4.00000 at \(kb=0.1\), 1, 3 and 8, equal to the formula to the digits shown.

### (i) A Cu2O film resistor

**A Cu2O film 50 nm thick lies between metal electrodes with a mean gap of 5.0 µm and a width of 100 µm. At 300 K its hole density is \(1.0\times10^{17}\) cm⁻³ and its mobility 10 cm²/Vs. One electrode edge has a ripple of amplitude 0.50 µm and period 20 µm, with the film's ends at crests. Find the conductance and its rise, and judge the accuracy of the second-order formula.**

**Solution.** With the thickness written as \(5.0\times10^{-6}\) cm, the sheet conductance is
\[
S=(1.602\times10^{-19}\,\text{C})(1.0\times10^{17}\,\text{cm}^{-3})(10\,\text{cm}^2/\text{Vs})(5.0\times10^{-6}\,\text{cm})
=8.01\times10^{-7}\,\text{S}.
\]
Its inverse is a sheet resistance of 1.25 MΩ per square. The straight-edge conductance is \(SW/L=S\times100/5.0=16.0\) µS.

The ripple has \(k=2\pi/(20\,\text{µm})=0.3142\) µm⁻¹, so \(kL=1.571\) and \(\coth(kL)=1.0903\). Equation (8) gives
\[
F=\frac{(0.50)^2(0.3142)(1.0903)}{2(5.0)}=0.00856 .
\]
The rise is 0.86 %, or 0.137 µS. It equals the effect of a straight electrode displaced by \(\delta=FL=0.043\) µm, or 43 nm. The slice model gives 0.50 %, which is indeed lower.

Here \(ka=0.157\) and \(a/L=0.10\) are both small. The numerical solution at the full amplitude gives 0.859 %, against 0.856 % from the formula. With gap and amplitude held fixed, other periods give:

| Period (µm) | Formula (%) | Numerical (%) |
|---|---|---|
| 10 | 1.577 | 1.564 |
| 20 | 0.856 | 0.859 |
| 40 | 0.599 | 0.603 |
| 100 | 0.516 | 0.520 |

The formula is slightly high at the shortest period and slightly low at the others. For long ripples, (13) accounts for the difference: its fourth-order term is \(3a^4/(8L^4)=0.004\) %, the gap in the last row. The change of sign at short periods is a numerical finding that has not been derived here.

The 100 µm width holds five whole periods, so the first-order term (16) vanishes. This holds wherever the two cuts are placed, as long as they are 100 µm apart. The second-order rise still depends slightly on the cuts: it falls from 0.859 % with the ends at crests to about 0.85 % with the ends where \(h=0\). In a film half a period wider, 110 µm, the term could reach, for the least favourable position of the cuts,
\[
\frac{2a}{kWL}=\frac{2(0.50)}{(0.3142)(110)(5.0)}=0.58\,\% ,
\]
which is comparable with \(F\).

### (j) Imperfect contacts

**The film continues under the metal, and current passes between them through a contact resistivity \(\rho_c\). Find the condition that replaces an equipotential edge, and the new fractional rise due to the ripple. Evaluate it for \(\rho_c=10^{-4}\) and \(10^{-3}\) Ω cm².**

**Solution.** Let \(u\) be the film's potential under the metal at \(V\), and \(s\) the distance in from the edge. The current density from metal to film is \((V-u)/\rho_c\), and it must supply the change of sheet current. Hence
\[
Su''=\frac{u-V}{\rho_c},\qquad V-u\propto e^{-s/\lambda},\qquad \lambda=\sqrt{\rho_cS}. \tag{18}
\]
The length \(\lambda\) is the transfer length; the metal must extend over several times this length. The film under the metal is assumed to keep the same \(S\), which a real contact may alter. Treating the film under the metal as a sheet also requires \(\lambda\) to be large beside the film's thickness. For the smaller \(\rho_c\) below, with \(\lambda=90\) nm and a thickness of 50 nm, this holds only roughly: current spreading through the thickness raises the effective length to about 94 nm. Even with negligible \(\rho_c\), metal lying on top of the film adds about 0.44 of the thickness, here 22 nm, at each edge. At the edge, \(u'=(V-u)/\lambda\). Potential and current are continuous there, so with \(n\) the outward normal of the gap region,
\[
\phi+\lambda\frac{\partial\phi}{\partial n}=V\ \text{ at } y=H,\qquad \phi=\lambda\phi_y\ \text{ at } y=0. \tag{19}
\]
Because the potential also varies along \(x\), this assumes at both edges that \(\lambda\) is small beside \(1/k\). At the rippled edge \(\lambda\) must also be small beside the smallest radius of curvature, \(1/(ak^2)\).

For straight edges, \(\phi=A_0(y+\lambda)\) meets the condition at \(y=0\), and the other gives \(A_0=V/(L+2\lambda)\). The contacts lower the conductance by the fraction \(2\lambda/(L+2\lambda)\).

For the ripple, the first-order potential is \(\phi_1=Bp(y)\cos kx\), with
\[
p=\sinh ky+k\lambda\cosh ky ,
\]
which satisfies the condition at \(y=0\). On the rippled edge the normal derivative is \((\phi_y-h'\phi_x)/\sqrt{1+h'^2}\). The first-order part of (19), with \(p\) and \(p'\) taken at \(y=L\), gives
\[
A_0a+B(p+\lambda p')=0 .
\]
The second-order part is
\[
\phi_2+\lambda\phi_{2,y}+h\phi_{1,y}+\lambda h\phi_{1,yy}-\lambda h'\phi_{1,x}-\tfrac12\lambda A_0h'^2=0 .
\]
Take its mean. The fourth and fifth terms give \(+\tfrac12\lambda aBk^2p\) and \(-\tfrac12\lambda aBk^2p\) and cancel. The last gives \(-\tfrac14\lambda A_0a^2k^2\). The mean of \(\phi_2\) has the form \(A_2(y+\lambda)\), so
\[
A_2(L+2\lambda)=-\tfrac12aBp'+\tfrac14\lambda A_0a^2k^2 .
\]
Insert \(B\) and divide by \(A_0(L+2\lambda)\). The rise relative to straight edges with the same contacts is
\[
F_\lambda=\frac{A_2}{A_0}=\frac{a^2}{2(L+2\lambda)}\left[\frac{p'}{p+\lambda p'}+\frac{\lambda k^2}{2}\right]. \tag{20}
\]
For \(\lambda=0\) the bracket is \(k\coth(kL)\), and (8) returns.

For \(\rho_c=10^{-4}\) Ω cm², (18) gives \(\lambda=0.090\) µm. With \(\tanh(kL)=1/1.0903=0.917\), the first term in the bracket is 0.331 µm⁻¹ and the second 0.004 µm⁻¹. Then
\[
F_\lambda=\frac{0.25}{2(5.18)}\,(0.335)=0.81\,\% .
\]
For \(10^{-3}\) Ω cm², \(\lambda=0.283\) µm, the terms are 0.308 and 0.014 µm⁻¹, and \(F_\lambda=0.72\) %. Numerical solutions with condition (19) at the full amplitude give 0.812 % and 0.725 %. Condition (19) itself drops terms of relative order \((k\lambda)^2\), about 0.8 % at the larger \(\rho_c\). Keeping the film under the metal in full lowers these values to about 0.811 % and 0.720 %, so only two digits describe the contact model. The contacts also lower the straight-edge conductance by 3.5 % and 10.2 %. That loss exceeds the ripple's effect, but it cancels when two devices with equal contacts are compared. The contacts must match well: at the larger \(\rho_c\), a contact resistivity 14 % lower in one device would raise its conductance by as much as the ripple does.

### (k) Could the rise be measured?

**Size the other neglected effects at an applied voltage of 0.1 V, and set the example beside real films.**

**Solution.** To measure the rise, a device with the ripple must be compared with one without it. Their sheet conductances must match to better than 0.86 %, which for the thickness alone means about 0.4 nm. Their temperatures must match too. Take a conductivity proportional to \(\exp(-E_a/k_BT)\), with \(E_a\) roughly 0.2 eV. A temperature difference of only 0.33 K between two devices then changes their conductance ratio by as much as the ripple does. Self-heating is much smaller. The power is \((0.1\,\text{V})^2(16.0\,\text{µS})=0.16\) µW. Spreading into a thick substrate of assumed conductivity 1 W/(m K), it would warm a compact film of the same area by 0.003 to 0.004 K and raise the conductance by about 0.009 %. The long, narrow film here spreads its heat better, and its mean warming is only about 0.002 K. The power grows as the square of the voltage, so at 1 V the conductance would rise by 0.5 to 0.6 %, which is no longer small beside the ripple's effect. Two devices at the same voltage and with equal cooling warm almost equally, however, so most of this rise cancels in their ratio.

The mean gap must also be known to better than the 43 nm found above. Metal electrodes 20 µm wide with an assumed 0.5 Ω per square each have an end-to-end resistance of only 0.004 % of the film's resistance.

The ohmic sheet model is reasonable for these numbers, provided the film is not depleted. A band-transport estimate of the mean free path gives about 0.5 nm. This is shorter than the holes' thermal wavelength of about 6 nm, so the estimate is only nominal. The Debye length is about 10 nm. All these lengths are far below the gap and the ripple period. The Debye length is not negligible beside the 50 nm thickness, so charge at the surfaces could alter \(S\); if it does so uniformly, \(F\) is unchanged. With a space charge of \(10^{17}\) cm⁻³, a band bending of 0.3 V already depletes about 50 nm. A barrier at a surface or under the metal could therefore deplete the whole film, and the treatment of the contacts in (j) would then fail. The hole density is about 0.9 % of the effective density of states for a hole mass of roughly 0.6 electron masses, so the holes are not degenerate. The mean field is \(2\times10^{-4}\) MV/cm, and the voltage scale for space-charge-limited current, estimated with the film's own permittivity, is about 65 V. A lower permittivity around the film would raise this scale.

Real Cu2O films vary widely in hole density and mobility with their growth, and the values here are rough typical ones. With perfect contacts this does not affect \(F\). The ripple amplitude of 0.50 µm is large for well-controlled optical lithography and stands for a coarse patterning process. At the same gap and period, an amplitude of 0.05 µm would give a rise a hundred times smaller, about 0.009 %. Contact resistance breaks the assumption of an equipotential edge. For the two assumed contact resistivities this moves the rise from 0.86 % to about 0.81 % and 0.72 %. The remaining values are listed in the numerical output below.

## Calculated quantities

```
Tests with L = 1: F/a^2 (dimensionless)
  kL    numerical    formula    insulated-side dual
  0.1     0.50167     0.50167     0.50167
  1.0     0.65652     0.65652     0.65652
  3.0     1.50745     1.50745     1.50745
  8.0     4.00000     4.00000     4.00000
Two harmonics, rise: numerical 6.1462e-05, sum 6.1463e-05
Cu2O film resistor, inputs
gap 5.0 um, width 100 um
ripple amplitude 0.50 um, period 20 um
thickness 50 nm, temperature 300 K
hole density 1.0e+17 cm^-3
mobility 10 cm2/Vs, voltage 0.1 V
permittivity 7, hole mass 0.6 m_e
conductivity activation energy 0.2 eV
metal: 0.5 ohm/sq, 20 um wide
substrate conductivity 1.0 W/(m K)
Results
k = 0.3142 um^-1, kL = 1.5708, ka = 0.1571
coth(kL) = 1.0903, a/L = 0.10
sheet resistance 1.248 Mohm/sq
straight-edge conductance 16.022 uS
conductance rise 0.1372 uS
rise, formula 0.856 %
rise, full numerical 0.859 %
rise, independent slices 0.504 %
Scan: period (um), formula (%), full numerical (%)
    10     1.577     1.564
    20     0.856     0.859
    40     0.599     0.603
   100     0.516     0.520
Neglected effects
contact resistivity 1e-04 ohm cm2:
  transfer length 0.090 um
  straight-edge loss 3.46 %
  ripple rise with contacts 0.812 %
contact resistivity 1e-03 ohm cm2:
  transfer length 0.283 um
  straight-edge loss 10.17 %
  ripple rise with contacts 0.725 %
self-heating 3.58e-03 K, conductance 0.0092 %
temperature offset equal to ripple rise 0.331 K
mean-gap error equal to ripple rise 0.0428 um
electrode resistance, relative size 0.0040 %
Debye length 10.0 nm
mean free path 0.51 nm
hole density / band density 0.0086
mean field 2.0e-04 MV/cm
space-charge voltage scale 65 V
```
